# Why semilocal exchange imitates left-right correlation in H₂, N₂ and F₂: test program

```python
"""Result under test: semilocal exchange minus exact exchange, taken relative to
the free atoms, imitates left-right correlation when the exact exchange hole is
shared by weakly overlapping atoms; for H2 near equilibrium it is small.
D    = (Ex_GGA - Ex_exact)[molecule] - 2 (Ex_GGA - Ex_exact)[atom]
E_LR = CASSCF energy - RHF energy (bonding and antibonding orbitals active)
far  = mean exchange-hole charge across the bond midplane from its electron
All energies are in hartree and all lengths in bohr unless labelled otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import spherical_jn
from pyscf import gto, scf, dft, mcscf, fci, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BASIS = "cc-pvtz"
FUNCTIONALS = {"PBE": "PBE,", "B88": "B88,"}


def make_molecule(symbol, distance):
    half = distance / 2
    return gto.M(atom=[[symbol, (0, 0, -half)], [symbol, (0, 0, half)]],
                 unit="Bohr", basis=BASIS, verbose=0)


def make_grid(mol, level=3):
    grid = dft.gen_grid.Grids(mol)
    grid.level = level
    grid.build()
    return grid


def exact_exchange(mol, spin_dms):
    k = scf.hf.get_jk(mol, spin_dms)[1]
    return -0.5 * np.einsum("sij,sji->", k, spin_dms)


def semilocal_exchange(mol, spin_dms, code, grid):
    return float(dft.numint.NumInt().nr_uks(mol, grid, code, spin_dms)[1])


def far_charge(mol, spin_orbitals, grid):
    """Mean far-side hole charge per electron, from half-space overlaps."""
    ao = dft.numint.eval_ao(mol, grid.coords)
    upper = grid.coords[:, 2] > 0
    shared, electrons = 0.0, 0
    for orbitals in spin_orbitals:
        values = ao @ orbitals
        weighted = values * grid.weights[:, None]
        s_up = values[upper].T @ weighted[upper]
        s_down = values[~upper].T @ weighted[~upper]
        total = s_up + s_down
        assert np.allclose(total, np.eye(len(total)), atol=2e-3)
        shared += 2 * np.sum(s_up * s_down)
        electrons += orbitals.shape[1]
    return shared / electrons


def bond_orbitals(mol, mf, labels):
    """Project atomic bonding/antibonding pairs on occupied/virtual spaces."""
    bonding = np.zeros((mol.nao, len(labels)))
    antibonding = np.zeros_like(bonding)
    for column, label in enumerate(labels):
        first, second = mol.search_ao_label(label)
        sign = -1.0 if label == "2pz" else 1.0
        bonding[[first, second], column] = 1.0, sign
        antibonding[[first, second], column] = 1.0, -sign
    overlap = mol.intor("int1e_ovlp")
    occupied = mf.mo_coeff[:, mf.mo_occ > 0]
    virtual = mf.mo_coeff[:, mf.mo_occ == 0]
    q_occ = np.linalg.qr(occupied.T @ overlap @ bonding, mode="complete")[0]
    q_vir = np.linalg.qr(virtual.T @ overlap @ antibonding, mode="complete")[0]
    n = len(labels)
    return np.hstack([occupied @ q_occ[:, n:], occupied @ q_occ[:, :n],
                      virtual @ q_vir[:, :n], virtual @ q_vir[:, n:]])


# Free atoms: error of each functional, and the hydrogen orbital.
atom_error = {}
for symbol, spin in (("H", 1), ("N", 3), ("F", 1)):
    atom = gto.M(atom=[[symbol, (0, 0, 0)]], basis=BASIS, spin=spin, verbose=0)
    atom_scf = scf.UHF(atom)
    atom_scf.kernel()
    assert atom_scf.converged
    dms = np.array(atom_scf.make_rdm1())
    grid = make_grid(atom)
    exact = exact_exchange(atom, dms)
    print(f"{symbol} atom: exact Ex = {exact:.4f} hartree")
    for name, code in FUNCTIONALS.items():
        atom_error[symbol, name] = semilocal_exchange(atom, dms, code, grid) - exact
    print(f"  GGA-exact: PBE {atom_error[symbol, 'PBE']:+.4f}, "
          f"B88 {atom_error[symbol, 'B88']:+.4f} hartree")
    if symbol == "H":
        hydrogen_orbital = atom_scf.mo_coeff[0][:, 0]

# Explicit local exchange hole at a nucleus of separated, restricted H2.
rho_spin = 1 / (2 * np.pi)
k_spin = (6 * np.pi**2 * rho_spin) ** (1 / 3)
u = np.linspace(1e-6, 2000 / k_spin, 400001)
hole = 9 * rho_spin * (spherical_jn(1, k_spin * u) / (k_spin * u)) ** 2
hole_charge = np.trapezoid(4 * np.pi * u**2 * hole, u) if hasattr(np, "trapezoid") \
    else np.trapz(4 * np.pi * u**2 * hole, u)
inverse_distance = np.sum(4 * np.pi * u * hole) * (u[1] - u[0])
assert abs(hole_charge - 1) < 1e-3  # the finite range omits about 0.0005
assert abs(inverse_distance - 1.5 * (6 / np.pi * rho_spin) ** (1 / 3)) < 1e-3
inside = u <= 5.0
local_inside = np.sum(4 * np.pi * u[inside]**2 * hole[inside]) * (u[1] - u[0])
assert local_inside > 0.85
print(f"LDA hole at nucleus: charge within 5 bohr = {local_inside:.3f}")


# Independent radial PBE and LDA integrals for the exact hydrogen density.
def radial_exchange(scale, gradient_correction):
    def integrand(r):
        n = scale * np.exp(-2 * r) / np.pi
        s = 2 * n / (2 * (3 * np.pi**2) ** (1 / 3) * n ** (4 / 3))
        kappa, mu = 0.804, 0.2195149727645171
        factor = 1 + kappa - kappa / (1 + mu * s * s / kappa)
        if not gradient_correction:
            factor = 1.0
        return -3 * np.pi * r*r * (3 / np.pi) ** (1 / 3) * n ** (4 / 3) * factor
    return quad(integrand, 0, 30, epsabs=1e-10)[0]


pbe_half_spins = radial_exchange(1, True)
pbe_one_spin = 0.5 * radial_exchange(2, True)
print(f"PBE Ex of 1s density, half up/half down = {pbe_half_spins:.4f} hartree")
print(f"PBE Ex of 1s density, one spin = {pbe_one_spin:.4f} hartree")

# Frozen-orbital H2: hole sharing and two-orbital full CI.
print("Frozen-1s H2 (energies hartree, lengths bohr):")
series = []
for distance in (1.4, 2.5, 4.0, 10.0):
    mol = make_molecule("H", distance)
    grid = make_grid(mol)
    n_ao = len(hydrogen_orbital)
    left = np.r_[hydrogen_orbital, np.zeros(n_ao)]
    right = np.r_[np.zeros(n_ao), hydrogen_orbital]
    overlap = left @ mol.intor("int1e_ovlp") @ right
    g = (left + right) / np.sqrt(2 * (1 + overlap))
    ungerade = (left - right) / np.sqrt(2 * (1 - overlap))
    pair = np.array([g, ungerade]).T
    h1 = pair.T @ scf.hf.get_hcore(mol) @ pair
    eri = mol.intor("int2e")
    for _ in range(4):
        eri = np.tensordot(eri, pair, axes=(0, 0))
    determinant = 2 * h1[0, 0] + eri[0, 0, 0, 0]
    doubly_excited = 2 * h1[1, 1] + eri[1, 1, 1, 1]
    full_ci = fci.direct_spin1.kernel(h1, eri, 2, 2)[0]
    correlation = full_ci - determinant
    rotation = np.array([[1, 1], [1, -1]]) / np.sqrt(2)
    local = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, *([rotation] * 4))
    coupling = 0.5 * (local[0, 0, 0, 0] - local[0, 0, 1, 1])
    half_gap = 0.5 * (doubly_excited - determinant)
    assert abs(correlation - half_gap + np.hypot(half_gap, coupling)) < 1e-7
    shared_dms = np.array([np.outer(g, g)] * 2)
    x_exact = exact_exchange(mol, shared_dms)
    x_pbe = semilocal_exchange(mol, shared_dms, "PBE,", grid)
    difference = x_pbe - x_exact - 2 * atom_error["H", "PBE"]
    series.append((difference, correlation, 1 / abs(x_exact), 1 / abs(x_pbe)))
    print(f" R={distance:.1f}: overlap {overlap:.4f}, Delta {half_gap:.4f}, "
          f"K {coupling:.4f}")
    print(f"   Ex exact {x_exact:.4f}, PBE {x_pbe:.4f}; D {difference:+.4f}, "
          f"E_LR {correlation:.4f}")
    print(f"   effective hole radius: exact {1/abs(x_exact):.3f}, "
          f"PBE {1/abs(x_pbe):.3f}")

# Tests in the separated limit; tolerances cover overlap and basis errors.
assert abs(x_exact + 0.5 * (5 / 8 + 1 / distance)) < 3e-3
assert abs(correlation + 0.5 * (5 / 8 - 1 / distance)) < 3e-3
assert abs(x_pbe - 2 * pbe_half_spins) < 5e-3
local_dms = np.array([np.outer(left, left), np.outer(right, right)])
x_exact_local = exact_exchange(mol, local_dms)
x_pbe_local = semilocal_exchange(mol, local_dms, "PBE,", grid)
assert abs(x_exact_local - x_exact - correlation) < 4e-3
difference_local = x_pbe_local - x_exact_local - 2 * atom_error["H", "PBE"]
assert abs(difference_local) < 2e-3
lda_ratio = (semilocal_exchange(mol, shared_dms, "LDA,", grid)
             / semilocal_exchange(mol, local_dms, "LDA,", grid))
assert abs(lda_ratio - 2 ** (-1 / 3)) < 4e-3
assert 0.4 < difference / correlation < 0.8
assert all(a[0] > b[0] for a, b in zip(series, series[1:]))
assert abs(series[3][3] - series[2][3]) < 0.5 * (series[3][2] - series[2][2])
print(f" R=10, localized spins: exact Ex {x_exact_local:.4f}, "
      f"PBE {x_pbe_local:.4f}, D {difference_local:+.4f}")
print(f" R=10: LDA Ex ratio shared/localized = {lda_ratio:.4f}")
print(f" R=10: D/E_LR = {difference / correlation:.2f}")

# The three real molecules.
systems = (("H", 1.40, ("1s",)), ("N", 2.07, ("2px", "2py", "2pz")),
           ("F", 2.67, ("2pz",)))
results = {}
for symbol, distance, labels in systems:
    mol = make_molecule(symbol, distance)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    grid = make_grid(mol)
    occupied = mf.mo_coeff[:, mf.mo_occ > 0]
    dms = np.array([occupied @ occupied.T] * 2)
    exact = exact_exchange(mol, dms)
    far = far_charge(mol, [occupied, occupied], grid)
    if symbol == "H":
        assert abs(far - 0.5) < 2e-3
        coarse = make_grid(mol, 1)
        rho = (dft.numint.eval_ao(mol, coarse.coords) @ occupied[:, 0]) ** 2
        integrals = mol.intor("int1e_grids", grids=coarse.coords)
        potential = np.einsum("gij,ij->g", integrals, dms[0])
        assert abs(exact + np.sum(coarse.weights * rho * potential)) < 1e-3
    if symbol == "N":
        fine = far_charge(mol, [occupied, occupied], make_grid(mol, 5))
        assert abs(far - fine) < 5e-3
    start = bond_orbitals(mol, mf, labels)
    bonds = len(labels)
    cas = mcscf.CASSCF(mf, 2 * bonds, 2 * bonds)
    cas.verbose = 0
    left_right = cas.kernel(start)[0] - mf.e_tot
    assert cas.converged and left_right < 0
    density = cas.fcisolver.make_rdm1(cas.ci, cas.ncas, cas.nelecas)
    antibonding = np.sum(np.linalg.eigvalsh(density)[:bonds]) / bonds
    print(f"{symbol}2, R={distance:.2f} bohr: RHF energy {mf.e_tot:.4f} hartree")
    print(f"  exact Ex {exact:.4f}, E_LR {left_right:.4f} hartree "
          f"({left_right * HARTREE_EV:.2f} eV)")
    print(f"  far hole charge {far:.3f} per electron, "
          f"{far * mol.nelectron:.2f} in total")
    print(f"  antibonding population per bond {antibonding:.3f}")
    values = {}
    for name, code in FUNCTIONALS.items():
        approximate = semilocal_exchange(mol, dms, code, grid)
        values[name] = approximate - exact - 2 * atom_error[symbol, name]
        print(f"  {name} Ex {approximate:.4f}, D {values[name]:+.4f} hartree "
              f"({values[name] * HARTREE_EV:+.2f} eV), "
              f"D/E_LR {values[name] / left_right:.2f}")
    results[symbol] = (values, left_right, antibonding)

for name in FUNCTIONALS:
    hydrogen_ratio = results["H"][0][name] / results["H"][1]
    for symbol in ("N", "F"):
        ratio = results[symbol][0][name] / results[symbol][1]
        assert 0.4 < ratio < 2.0 and hydrogen_ratio < ratio
        assert abs(results["H"][0][name]) < 0.25 * abs(results[symbol][0][name])
assert results["H"][2] < min(results["N"][2], results["F"][2])

# Let F2 localize its two bonding electrons: does the difference shrink?
n_core = mol.nelectron // 2 - 1
core, bond, anti = start[:, :n_core], start[:, n_core], start[:, n_core + 1]
guess = []
for sign in (1, -1):
    localized = (bond + sign * anti) / np.sqrt(2)
    guess.append(core @ core.T + np.outer(localized, localized))
broken = scf.UHF(mol)
broken.max_cycle = 100
broken.kernel(dm0=np.array(guess))
assert broken.converged and broken.e_tot < mf.e_tot - 1e-3
broken_dms = np.array(broken.make_rdm1())
broken_exact = exact_exchange(mol, broken_dms)
broken_orbitals = [broken.mo_coeff[s][:, broken.mo_occ[s] > 0] for s in (0, 1)]
broken_far = far_charge(mol, broken_orbitals, grid)
assert broken_far < far
print(f"F2 broken spin symmetry: energy {broken.e_tot:.4f} hartree, "
      f"far {broken_far:.3f}")
for name, code in FUNCTIONALS.items():
    broken_difference = (semilocal_exchange(mol, broken_dms, code, grid)
                         - broken_exact - 2 * atom_error["F", name])
    assert abs(broken_difference) < abs(results["F"][0][name])
    print(f"  {name} D after localization {broken_difference:+.4f} hartree")

print("OK")
```

Output:

```
H atom: exact Ex = -0.3125 hartree
  GGA-exact: PBE +0.0066, B88 +0.0028 hartree
N atom: exact Ex = -6.6081 hartree
  GGA-exact: PBE +0.0551, B88 +0.0110 hartree
F atom: exact Ex = -10.0482 hartree
  GGA-exact: PBE +0.0435, B88 -0.0174 hartree
LDA hole at nucleus: charge within 5 bohr = 0.912
PBE Ex of 1s density, half up/half down = -0.2540 hartree
PBE Ex of 1s density, one spin = -0.3059 hartree
Frozen-1s H2 (energies hartree, lengths bohr):
 R=1.4: overlap 0.7529, Delta 0.6219, K 0.1402
   Ex exact -0.5662, PBE -0.5545; D -0.0015, E_LR -0.0156
   effective hole radius: exact 1.766, PBE 1.803
 R=2.5: overlap 0.4580, Delta 0.2854, K 0.1624
   Ex exact -0.4961, PBE -0.5065; D -0.0236, E_LR -0.0430
   effective hole radius: exact 2.016, PBE 1.974
 R=4.0: overlap 0.1885, Delta 0.1041, K 0.1957
   Ex exact -0.4288, PBE -0.4859; D -0.0702, E_LR -0.1175
   effective hole radius: exact 2.332, PBE 2.058
 R=10.0: overlap 0.0010, Delta 0.0009, K 0.2625
   Ex exact -0.3622, PBE -0.5075; D -0.1585, E_LR -0.2617
   effective hole radius: exact 2.761, PBE 1.970
 R=10, localized spins: exact Ex -0.6251, PBE -0.6119, D -0.0000
 R=10: LDA Ex ratio shared/localized = 0.7929
 R=10: D/E_LR = 0.61
H2, R=1.40 bohr: RHF energy -1.1330 hartree
  exact Ex -0.6584, E_LR -0.0185 hartree (-0.50 eV)
  far hole charge 0.500 per electron, 1.00 in total
  antibonding population per bond 0.024
  PBE Ex -0.6471, D -0.0019 hartree (-0.05 eV), D/E_LR 0.11
  B88 Ex -0.6554, D -0.0026 hartree (-0.07 eV), D/E_LR 0.14
N2, R=2.07 bohr: RHF energy -108.9839 hartree
  exact Ex -13.1110, E_LR -0.1353 hartree (-3.68 eV)
  far hole charge 0.217 per electron, 3.04 in total
  antibonding population per bond 0.044
  PBE Ex -13.1041, D -0.1033 hartree (-2.81 eV), D/E_LR 0.76
  B88 Ex -13.1809, D -0.0920 hartree (-2.50 eV), D/E_LR 0.68
F2, R=2.67 bohr: RHF energy -198.7519 hartree
  exact Ex -19.9573, E_LR -0.0751 hartree (-2.04 eV)
  far hole charge 0.069 per electron, 1.24 in total
  antibonding population per bond 0.135
  PBE Ex -19.9746, D -0.1043 hartree (-2.84 eV), D/E_LR 1.39
  B88 Ex -20.0900, D -0.0978 hartree (-2.66 eV), D/E_LR 1.30
F2 broken spin symmetry: energy -198.7619 hartree, far 0.053
  PBE D after localization -0.0574 hartree
  B88 D after localization -0.0516 hartree
OK
```
